# Prange-Nee roughness element and the mean confining force at an infinite wall: test program

```python
"""Result under test: for a subband zeta(z) on z > 0 with an infinite wall at z = 0,
    Gamma = hbar^2/(2 m) * zeta'(0)^2  equals  <dV/dz>,
the mean magnitude of the force that presses the electron against the wall.
V: smooth potential energy; m: mass normal to the wall; Gamma: energy change per
unit wall displacement. Lengths are in nm, energies in eV, sheet densities in nm^-2.
Wall slopes come from a spectral-element eigenproblem, forces from quadrature.
"""
import numpy as np
from numpy.polynomial import Legendre
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import ai_zeros, airy, eval_legendre, roots_jacobi

KIN = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18      # hbar^2/(2 m0), eV nm^2
E2_EPS0 = sc.e / sc.epsilon_0 * 1e9                # e^2/eps0, eV nm
KB = sc.k / sc.e                                   # eV/K

# Rough typical values for an electron inversion layer on (100) silicon
M_Z, M_T = 0.916, 0.19            # longitudinal and transverse masses / m0
KAPPA_S, KAPPA_OX = 11.7, 3.9     # relative permittivities
N_INV, N_DEP = 4e-2, 1e-2         # nm^-2 (1e-2 nm^-2 = 1e12 cm^-2)
N_ACCEPTOR = 1e-4                 # nm^-3 (1e17 cm^-3)
BARRIER, M_OX, T_OX = 3.1, 0.5, 2.0   # eV, mass / m0, nm
ROUGHNESS = 0.3                   # nm
ALPHA = 0.5                       # nonparabolicity, 1/eV
BREAKDOWN = 10.0                  # oxide breakdown field, MV/cm
T_COLD, T_ROOM = 4.0, 300.0       # K
BOX = 20.0                        # nm, far edge of the computed region
SCREEN = E2_EPS0 / KAPPA_S

# Gauss-Lobatto-Legendre nodes, weights and differentiation matrix on [-1, 1]
ORDER = 64
X = np.concatenate(([-1.0], np.sort(roots_jacobi(ORDER - 1, 1, 1)[0]), [1.0]))
P = eval_legendre(ORDER, X)
W = 2 / (ORDER * (ORDER + 1) * P**2)
gap = X[:, None] - X[None, :] + np.eye(ORDER + 1)
DX = P[:, None] / P[None, :] / gap
np.fill_diagonal(DX, 0.0)
DX[0, 0], DX[-1, -1] = -ORDER * (ORDER + 1) / 4, ORDER * (ORDER + 1) / 4


def bound_states(elements):
    """Eigenstates for adjoining regions (left, right, mass, potential).

    The outer ends are hard walls; zeta and zeta'/mass are continuous inside.
    Returns energies and, per region, (z, weights, zeta, dzeta/dz)."""
    size = ORDER * len(elements) + 1
    ham, weight, regions = np.zeros((size, size)), np.zeros(size), []
    for i, (left, right, mass, potential) in enumerate(elements):
        s = slice(i * ORDER, (i + 1) * ORDER + 1)
        half = (right - left) / 2
        z, w, d = left + half * (X + 1), W * half, DX / half
        ham[s, s] += KIN / mass * d.T @ (w[:, None] * d) + np.diag(w * potential(z))
        weight[s] += w
        regions.append((s, z, w, d))
    root = np.sqrt(weight[1:-1])
    energies, vectors = eigh(ham[1:-1, 1:-1] / np.outer(root, root))
    psi = np.zeros((size, size - 2))
    psi[1:-1] = vectors / root[:, None]
    psi *= np.where(psi[1] < 0, -1.0, 1.0)
    return energies, [(z, w, psi[s], d @ psi[s]) for s, z, w, d in regions]


def hartree(fractions):
    """Self-consistent potential for given occupation fractions of the subbands."""
    fractions = np.array(fractions)
    z = BOX / 2 * (X + 1)
    density = 4 * z**2 * np.exp(-2 * z)
    change = 1.0
    for _ in range(300):
        enclosed = Legendre.fit(z, density, ORDER, domain=[0, BOX]).integ(lbnd=0)
        force = SCREEN * (N_DEP + N_INV * (1 - enclosed))
        potential = force.integ(lbnd=0)
        energies, parts = bound_states([(0, BOX, M_Z, potential)])
        new = parts[0][2][:, :len(fractions)]**2 @ fractions
        change = np.max(np.abs(new - density))
        if change < 1e-9:
            break
        density = (density + new) / 2
    assert change < 1e-9, "Hartree loop not converged"
    return potential, force, energies, parts[0]


def close(value, reference, tolerance):
    return abs(value - reference) <= tolerance * abs(reference)


# --- One occupied subband: wall slope against mean force ---
V, dV, E, (z, w, psi, dpsi) = hartree([1.0])
slope = dpsi[0]
gamma = KIN / M_Z * slope[0]**2
mean_force = np.sum(w * dV(z) * psi[:, 0]**2)
sheet_force = SCREEN * (N_DEP + N_INV / 2)
surface_force = SCREEN * (N_DEP + N_INV)
assert close(gamma, mean_force, 1e-6)
assert close(gamma, sheet_force, 1e-6)
for n in (1, 2):
    assert close(KIN / M_Z * slope[n]**2, np.sum(w * dV(z) * psi[:, n]**2), 1e-6)


# --- Energy change when the wall moves through the frozen potential ---
def V_frozen(position):
    return V(np.maximum(position, 0)) + dV(0.0) * np.minimum(position, 0)


def wall_energy(shift):
    return bound_states([(shift, BOX, M_Z, V_frozen)])[0][0]


STEP = 0.002
gamma_shift = (wall_energy(STEP) - wall_energy(-STEP)) / (2 * STEP)
assert close(gamma_shift, gamma, 1e-5)
shift_in = wall_energy(ROUGHNESS) - E[0]
shift_out = wall_energy(-ROUGHNESS) - E[0]

# --- Linear potential: Airy states, every level has the same element ---
length = (KIN / M_Z / sheet_force)**(1 / 3)
airy_gammas = []
for zero in ai_zeros(3)[0]:
    norm = length * quad(lambda x: airy(x)[0]**2, zero, 12, epsabs=1e-13)[0]
    airy_gammas.append(KIN / M_Z * (airy(zero)[1] / length)**2 / norm)
    assert close(airy_gammas[-1], sheet_force, 1e-7)

# --- Element between two different subbands ---
gamma_01 = KIN / M_Z * slope[0] * slope[1]
force_01 = np.sum(w * dV(z) * psi[:, 0] * psi[:, 1])
extra_01 = (E[0] - E[1]) * np.sum(w * psi[:, 0] * dpsi[:, 1])
assert close(gamma_01, force_01 + extra_01, 1e-6)
assert abs(extra_01) > 1e-3 * gamma_01

# --- Two occupied subbands: only the weighted mean obeys the sheet formula ---
SHARES = (0.7, 0.3)
_, _, _, mixed = hartree(SHARES)
gamma_mixed = KIN / M_Z * mixed[3][0, :2]**2
weighted_mean = float(np.dot(SHARES, gamma_mixed))
assert close(weighted_mean, sheet_force, 1e-6)
assert abs(gamma_mixed[0] - gamma_mixed[1]) > 1e-2 * sheet_force

# --- Thin body between two hard walls ---
BODY = 3.0
_, [(zb, wb, pb, db)] = bound_states([(0, BODY, M_Z, V)])
body_left, body_right = KIN / M_Z * db[0, 0]**2, KIN / M_Z * db[-1, 0]**2
body_force = np.sum(wb * dV(zb) * pb[:, 0]**2)
assert close(body_left - body_right, body_force, 1e-6)
_, [(_, _, _, df)] = bound_states([(0, BODY, M_Z, np.zeros_like)])
flat_gamma = KIN / M_Z * df[0, 0]**2
assert close(flat_gamma, 2 * np.pi**2 * KIN / M_Z / BODY**3, 1e-7)

# --- Image potential C/z added to the frozen Hartree potential ---
C_IMAGE = SCREEN / (16 * np.pi) * (KAPPA_S - KAPPA_OX) / (KAPPA_S + KAPPA_OX)
_, [(zi, wi, pi_, di)] = bound_states(
    [(0, BOX, M_Z, lambda q: V(q) + C_IMAGE / np.maximum(q, 1e-12))])
gamma_image = KIN / M_Z * di[0, 0]**2
ratio = np.concatenate(([di[0, 0]], pi_[1:, 0] / zi[1:]))   # zeta/z, limit at z = 0
image_force = -C_IMAGE * np.sum(wi * ratio**2)
hartree_part = np.sum(wi * dV(zi) * pi_[:, 0]**2)
assert close(gamma_image, hartree_part + image_force, 1e-6)

# --- Finite oxide barrier with its own mass and field ---
oxide_force = surface_force * KAPPA_S / KAPPA_OX


def finite_barrier(shift, height=BARRIER):
    return bound_states([(-T_OX, shift, M_OX, lambda q: height + oxide_force * q),
                         (shift, BOX, M_Z, V_frozen)])


def interface_element(parts, height):
    value, derivative = parts[1][2][0, 0], parts[1][3][0, 0]
    return height * value**2 + KIN / M_Z * derivative**2 * (1 - M_OX / M_Z)


_, parts = finite_barrier(0.0)
(zo, wo, po, _), (zs, ws, ps, ds) = parts
gamma_finite = interface_element(parts, BARRIER)
slope_only = KIN / M_Z * ds[0, 0]**2
penetration = np.sum(wo * po[:, 0]**2)
both_sides = oxide_force * penetration + np.sum(ws * dV(zs) * ps[:, 0]**2)
finite_shift = (finite_barrier(STEP)[0][0] - finite_barrier(-STEP)[0][0]) / (2 * STEP)
assert close(gamma_finite, both_sides, 1e-5)
assert close(gamma_finite, finite_shift, 1e-4)
slope_errors = []
for height in (BARRIER, 10 * BARRIER, 100 * BARRIER):
    high = finite_barrier(0.0, height)[1]
    slope_errors.append(abs(KIN / M_Z * high[1][3][0, 0]**2
                            / interface_element(high, height) - 1))
assert slope_errors[0] > slope_errors[1] > slope_errors[2]
assert slope_errors[2] < 2e-3

# --- Thermal occupation of both valley groups in the frozen potential ---
E_light = bound_states([(0, BOX, M_T, V)])[0]
levels = np.concatenate((E[:8], E_light[:8]))
dos = np.repeat([2 * M_T, 4 * np.sqrt(M_T * M_Z)], 8) / (2 * np.pi * KIN)


def lowest_share(temperature):
    kt = KB * temperature

    def sheet(mu):
        return dos * kt * np.logaddexp(0, (mu - levels) / kt)
    mu = brentq(lambda m: np.sum(sheet(m)) - N_INV, E[0] - 1, E[0] + 1, xtol=1e-13)
    return sheet(mu)[0] / N_INV


share_cold, share_room = lowest_share(T_COLD), lowest_share(T_ROOM)
assert share_cold > 0.99

mean_z = np.sum(w * z * psi[:, 0]**2)
kinetic = KIN / M_Z * np.sum(w * dpsi[:, 0]**2)
oxide_field = 10 * oxide_force


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Normal mass / m0", M_Z)
show("Transverse mass / m0", M_T)
show("Semiconductor relative permittivity", KAPPA_S)
show("Oxide relative permittivity", KAPPA_OX)
show("Inversion density", N_INV * 1e14, "cm^-2")
show("Depletion density", N_DEP * 1e14, "cm^-2")
show("hbar^2/(2m)", KIN / M_Z, "eV nm^2", 5)
show("e^2/eps_s", SCREEN, "eV nm", 5)
show("Subband energy E0", 1e3 * E[0], "meV")
show("Subband spacing E1-E0", 1e3 * (E[1] - E[0]), "meV")
show("Other valleys, lowest level minus E0", 1e3 * (E_light[0] - E[0]), "meV")
show("Mean distance from wall", mean_z, "nm")
show("Wall slope zeta'(0)", slope[0], "nm^-3/2", 6)
show("Gamma from wall slope", gamma, "eV/nm", 7)
show("Gamma from mean force", mean_force, "eV/nm", 7)
show("Gamma from sheet densities", sheet_force, "eV/nm", 7)
show("Gamma from moving the wall", gamma_shift, "eV/nm", 7)
show("Gamma/e as a field", 10 * gamma, "MV/cm")
show("Surface field", 10 * surface_force, "MV/cm")
for n, value in enumerate(airy_gammas):
    show(f"Linear potential, Airy level {n}, Gamma", value, "eV/nm", 7)
show("Off-diagonal element 0-1", gamma_01, "eV/nm", 5)
show("  its force part", force_01, "eV/nm", 5)
show("  its energy-difference part", extra_01, "eV/nm", 5)
show("Shares 0.7/0.3: Gamma of subband 0", gamma_mixed[0], "eV/nm", 5)
show("Shares 0.7/0.3: Gamma of subband 1", gamma_mixed[1], "eV/nm", 5)
show("Shares 0.7/0.3: weighted mean", weighted_mean, "eV/nm", 7)
show("Thin body thickness", BODY, "nm")
show("Thin body, left-wall element", body_left, "eV/nm", 5)
show("Thin body, right-wall element", body_right, "eV/nm", 5)
show("Thin body, mean force", body_force, "eV/nm", 5)
show("Flat thin body, element at zero force", flat_gamma, "eV/nm", 5)
show("Roughness height", ROUGHNESS, "nm")
show("Linear energy shift Gamma*height", 1e3 * gamma * ROUGHNESS, "meV")
show("Full shift, wall moved inward", 1e3 * shift_in, "meV")
show("Full shift, wall moved outward", 1e3 * shift_out, "meV")
show("Oxide barrier", BARRIER, "eV")
show("Oxide mass / m0", M_OX)
show("Oxide thickness", T_OX, "nm")
show("Finite barrier, interface element", gamma_finite, "eV/nm", 5)
show("Finite barrier, slope term alone", slope_only, "eV/nm", 5)
show("Probability inside oxide", penetration, "", 3)
show("With image potential, Gamma", gamma_image, "eV/nm", 5)
show("  image part of mean force", image_force, "eV/nm", 3)
show("Acceptor density", N_ACCEPTOR * 1e21, "cm^-3")
show("Depletion curvature, relative change of Gamma",
     -N_ACCEPTOR * mean_z / (N_DEP + N_INV / 2), "", 2)
show("Nonparabolicity coefficient", ALPHA, "1/eV")
show("Nonparabolicity times kinetic energy along z", ALPHA * kinetic, "", 2)
show(f"Share in lowest subband at {T_COLD:.0f} K", share_cold)
show(f"Share in lowest subband at {T_ROOM:.0f} K", share_room, "", 3)
show("Oxide field", oxide_field, "MV/cm", 3)
show("Oxide field / rough breakdown field", oxide_field / BREAKDOWN, "", 2)
print("all assertions hold")
```

Output:

```
Normal mass / m0: 0.916
Transverse mass / m0: 0.19
Semiconductor relative permittivity: 11.7
Oxide relative permittivity: 3.9
Inversion density: 4e+12 cm^-2
Depletion density: 1e+12 cm^-2
hbar^2/(2m): 0.041594 eV nm^2
e^2/eps_s: 1.5466 eV nm
Subband energy E0: 128.7 meV
Subband spacing E1-E0: 50.37 meV
Other valleys, lowest level minus E0: 49.87 meV
Mean distance from wall: 1.614 nm
Wall slope zeta'(0): 1.05617 nm^-3/2
Gamma from wall slope: 0.04639776 eV/nm
Gamma from mean force: 0.04639776 eV/nm
Gamma from sheet densities: 0.04639776 eV/nm
Gamma from moving the wall: 0.04639777 eV/nm
Gamma/e as a field: 0.464 MV/cm
Surface field: 0.7733 MV/cm
Linear potential, Airy level 0, Gamma: 0.04639776 eV/nm
Linear potential, Airy level 1, Gamma: 0.04639776 eV/nm
Linear potential, Airy level 2, Gamma: 0.04639776 eV/nm
Off-diagonal element 0-1: 0.033724 eV/nm
  its force part: 0.012709 eV/nm
  its energy-difference part: 0.021015 eV/nm
Shares 0.7/0.3: Gamma of subband 0: 0.052803 eV/nm
Shares 0.7/0.3: Gamma of subband 1: 0.031451 eV/nm
Shares 0.7/0.3: weighted mean: 0.04639776 eV/nm
Thin body thickness: 3 nm
Thin body, left-wall element: 0.066918 eV/nm
Thin body, right-wall element: 0.013539 eV/nm
Thin body, mean force: 0.053379 eV/nm
Flat thin body, element at zero force: 0.030408 eV/nm
Roughness height: 0.3 nm
Linear energy shift Gamma*height: 13.92 meV
Full shift, wall moved inward: 12.47 meV
Full shift, wall moved outward: -15.41 meV
Oxide barrier: 3.1 eV
Oxide mass / m0: 0.5
Oxide thickness: 2 nm
Finite barrier, interface element: 0.049414 eV/nm
Finite barrier, slope term alone: 0.048142 eV/nm
Probability inside oxide: 0.000716
With image potential, Gamma: 0.028931 eV/nm
  image part of mean force: -0.0141 eV/nm
Acceptor density: 1e+17 cm^-3
Depletion curvature, relative change of Gamma: -0.0054
Nonparabolicity coefficient: 0.5 1/eV
Nonparabolicity times kinetic energy along z: 0.015
Share in lowest subband at 4 K: 1
Share in lowest subband at 300 K: 0.476
Oxide field: 2.32 MV/cm
Oxide field / rough breakdown field: 0.23
all assertions hold
```
